# Point-charge halide repulsion in tetrahedral and square-planar MX4: verification in Python

```python
"""
Point-charge MX4: tetrahedral against square-planar at equal bond length R.
Result under test (atomic units), for ligand charge qx and central charge qm:
    E_square - E_tetrahedron = (qx^2/R) * (1 + 2 sqrt(2) - 3 sqrt(6)/2),
independent of qm, and about 1.0 eV for |qx| = 1 and R = 2.17 angstrom.
S denotes the sum of inverse ligand-ligand distances for R = 1.
Also tested: the tetrahedron is the global minimum of S, the energy profile
of the flattening path, and the effect of bond-length relaxation.
"""
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize, minimize_scalar

PAIRS = list(combinations(range(4), 2))
BOHR = const.physical_constants["Bohr radius"][0] / const.angstrom
HARTREE = const.physical_constants["Hartree energy in eV"][0]


def distances(points):
    return np.array([np.linalg.norm(points[i] - points[j]) for i, j in PAIRS])


def inverse_sum(points):
    return np.sum(1.0 / distances(points))


def energy_si(directions, bond, qm, qx):
    """Total Coulomb energy in eV from coordinates in metres."""
    sites = np.vstack([np.zeros(3), directions * bond * const.angstrom])
    charges = np.array([qm, qx, qx, qx, qx]) * const.e
    joule = 0.0
    for i, j in combinations(range(5), 2):
        separation = np.linalg.norm(sites[i] - sites[j])
        joule += charges[i] * charges[j] / separation
    return joule / (4 * np.pi * const.epsilon_0) / const.e


def flattened(theta):
    """Two ligands at polar angle theta, two at pi - theta."""
    s, c = np.sin(theta), np.cos(theta)
    return np.array([[s, 0, c], [-s, 0, c], [0, s, -c], [0, -s, -c]])


tetra = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
square = np.array([[1.0, 0, 0], [0, 1, 0], [-1, 0, 0], [0, -1, 0]])

# Closed forms
R = 2.17
qx = -1.0
S_tet = 3 * np.sqrt(6) / 2
S_sq = 1 + 2 * np.sqrt(2)
unit = HARTREE * BOHR / R          # energy of two unit charges at distance R, eV
gap = qx**2 * unit * (S_sq - S_tet)

# Closed forms against coordinate sums in SI units
E_tet = energy_si(tetra, R, 0.0, qx)
E_sq = energy_si(square, R, 0.0, qx)
assert abs(E_tet - unit * S_tet) < 1e-6
assert abs(E_sq - unit * S_sq) < 1e-6
assert abs(gap - 1.0) < 0.05
for qm in (0.0, 2.0, 4.0):
    difference = energy_si(square, R, qm, qx) - energy_si(tetra, R, qm, qx)
    assert abs(difference - gap) < 1e-6
gap_half = energy_si(square, R, 2.0, -0.5) - energy_si(tetra, R, 2.0, -0.5)
assert abs(gap_half - gap / 4) < 1e-6

# Global minimum: distance identity, lower bound, and free searches
rng = np.random.default_rng(7)


def on_sphere(flat):
    points = flat.reshape(4, 3)
    return points / np.linalg.norm(points, axis=1)[:, None]


for _ in range(1000):
    trial = on_sphere(rng.normal(size=12))
    squares = np.sum(distances(trial) ** 2)
    assert abs(squares - 16 + np.sum(trial.sum(axis=0) ** 2)) < 1e-10
    assert inverse_sum(trial) >= S_tet - 1e-10
searches = [minimize(lambda x: inverse_sum(on_sphere(x)), rng.normal(size=12))
            for _ in range(12)]
best = min(searches, key=lambda result: result.fun)
assert abs(best.fun - S_tet) < 1e-7
assert np.allclose(distances(on_sphere(best.x)), np.sqrt(8 / 3), atol=1e-3)

# Flattening path: formula, position of the minimum, monotonic rise, curvature
for theta in np.linspace(0.3, np.pi / 2, 30):
    c = np.cos(theta) ** 2
    formula = 1 / np.sqrt(1 - c) + 4 / np.sqrt(2 + 2 * c)
    assert abs(inverse_sum(flattened(theta)) - formula) < 1e-10
path = minimize_scalar(lambda t: inverse_sum(flattened(t)),
                       bounds=(0.3, 1.5), method="bounded",
                       options={"xatol": 1e-9})
assert abs(np.cos(path.x) ** 2 - 1 / 3) < 1e-5
theta_tet = np.arccos(1 / np.sqrt(3))
profile = [inverse_sum(flattened(t))
           for t in np.linspace(theta_tet, np.pi / 2, 200)]
assert np.all(np.diff(profile) > 0)
h = 1e-3
up, mid, down = (inverse_sum(flattened(np.pi / 2 + d)) for d in (h, 0.0, -h))
curvature = (up - 2 * mid + down) / h**2
assert abs(up - down) / (2 * h) < 1e-8
assert abs(curvature - (1 - 2 * np.sqrt(2))) < 1e-4   # error of order h^2

# Bond relaxation with an equal repulsion B/R^n on each bond
qm, n = 4.0, 9
A_tet = -4 * qm * qx - qx**2 * S_tet
A_sq = -4 * qm * qx - qx**2 * S_sq
R_sq = R * (A_tet / A_sq) ** (1 / (n - 1))
k = HARTREE * BOHR                 # eV angstrom
gap_relaxed = k * (1 - 1 / n) * (A_tet / R - A_sq / R_sq)
wall = k * A_tet / (n * R)         # total bond repulsion at R, eV


def relaxed(directions):
    return minimize_scalar(
        lambda r: energy_si(directions, r, qm, qx) + wall * (R / r) ** n,
        bounds=(1.8, 2.6), method="bounded", options={"xatol": 1e-9})


fit_tet, fit_sq = relaxed(tetra), relaxed(square)
assert abs(fit_tet.x - R) < 1e-5
assert abs(fit_sq.x - R_sq) < 1e-5
assert abs(fit_sq.fun - fit_tet.fun - gap_relaxed) < 1e-6
assert gap_relaxed < gap

# Printed numbers
d_tet = distances(tetra) * R
d_sq = np.sort(distances(square)) * R
print(f"Bond length R: {R:.2f} angstrom")
print(f"Ligand charge: {qx:.1f} e")
print(f"Bohr radius: {BOHR:.6f} angstrom")
print(f"Hartree energy: {HARTREE:.5f} eV")
print(f"Bond length R: {R / BOHR:.4f} bohr")
print(f"Energy unit 1/R: {unit:.4f} eV")
print(f"S tetrahedron: {inverse_sum(tetra):.5f} (dimensionless)")
print(f"S square: {inverse_sum(square):.5f} (dimensionless)")
print(f"S difference: {inverse_sum(square) - inverse_sum(tetra):.5f} (dimensionless)")
print(f"Tetrahedral X-X distance (6 pairs): {d_tet[0]:.4f} angstrom")
print(f"Square cis X-X distance (4 pairs): {d_sq[0]:.4f} angstrom")
print(f"Square trans X-X distance (2 pairs): {d_sq[-1]:.4f} angstrom")
print(f"Tetrahedral energy per pair: {k / d_tet[0]:.4f} eV")
print(f"Square cis energy per pair: {k / d_sq[0]:.4f} eV")
print(f"Square trans energy per pair: {k / d_sq[-1]:.4f} eV")
print(f"Cost of four cis pairs: {4 * k * (1 / d_sq[0] - 1 / d_tet[0]):.4f} eV")
print(f"Relief of two trans pairs: {2 * k * (1 / d_tet[0] - 1 / d_sq[-1]):.4f} eV")
print(f"Total repulsion, tetrahedron: {E_tet:.4f} eV")
print(f"Total repulsion, square: {E_sq:.4f} eV")
print(f"Square minus tetrahedron: {E_sq - E_tet:.4f} eV")
print(f"Square minus tetrahedron: {(E_sq - E_tet) / HARTREE:.5f} hartree")
print(f"Same difference, ligand charge -0.5 e: {gap_half:.4f} eV")
print(f"Polar angle at path minimum: {np.degrees(path.x):.3f} degrees")
for degrees in (60, 70, 80, 90):
    rise = unit * (inverse_sum(flattened(np.radians(degrees))) - S_tet)
    print(f"Energy above tetrahedron at {degrees} degrees: {rise:.4f} eV")
print(f"Curvature of S at the square: {curvature:.4f} per rad^2")
print(f"Curvature of energy at the square: {unit * curvature:.3f} eV/rad^2")
print(f"Relaxation model, central charge: {qm:.1f} e")
print(f"Relaxation model, repulsion exponent n: {n}")
print(f"A tetrahedron: {A_tet:.5f} (atomic units)")
print(f"A square: {A_sq:.5f} (atomic units)")
print(f"Relaxed square bond length: {fit_sq.x:.5f} angstrom")
print(f"Relaxed energy difference: {fit_sq.fun - fit_tet.fun:.4f} eV")
print(f"Lowering by relaxation: {1000 * (gap - gap_relaxed):.3f} meV")
print("OK")
```

Running it gives:

```
Bond length R: 2.17 angstrom
Ligand charge: -1.0 e
Bohr radius: 0.529177 angstrom
Hartree energy: 27.21139 eV
Bond length R: 4.1007 bohr
Energy unit 1/R: 6.6358 eV
S tetrahedron: 3.67423 (dimensionless)
S square: 3.82843 (dimensionless)
S difference: 0.15419 (dimensionless)
Tetrahedral X-X distance (6 pairs): 3.5436 angstrom
Square cis X-X distance (4 pairs): 3.0688 angstrom
Square trans X-X distance (2 pairs): 4.3400 angstrom
Tetrahedral energy per pair: 4.0636 eV
Square cis energy per pair: 4.6922 eV
Square trans energy per pair: 3.3179 eV
Cost of four cis pairs: 2.5145 eV
Relief of two trans pairs: 1.4914 eV
Total repulsion, tetrahedron: 24.3814 eV
Total repulsion, square: 25.4046 eV
Square minus tetrahedron: 1.0232 eV
Square minus tetrahedron: 0.03760 hartree
Same difference, ligand charge -0.5 e: 0.2558 eV
Polar angle at path minimum: 54.736 degrees
Energy above tetrahedron at 60 degrees: 0.0683 eV
Energy above tetrahedron at 70 degrees: 0.4391 eV
Energy above tetrahedron at 80 degrees: 0.8488 eV
Energy above tetrahedron at 90 degrees: 1.0232 eV
Curvature of S at the square: -1.8284 per rad^2
Curvature of energy at the square: -12.133 eV/rad^2
Relaxation model, central charge: 4.0 e
Relaxation model, repulsion exponent n: 9
A tetrahedron: 12.32577 (atomic units)
A square: 12.17157 (atomic units)
Relaxed square bond length: 2.17342 angstrom
Relaxed energy difference: 1.0224 eV
Lowering by relaxation: 0.803 meV
OK
```
